# When hydrogen dopes an oxide instead of passivating it

**The argument under review**

A transistor has a thin n-type oxide channel beneath a high-k gate dielectric. Hydrogen enters both layers during processing. The argument submitted runs as follows.

> Interstitial hydrogen is amphoteric. In n-type material it captures an electron and becomes H⁻, which compensates donors. In p-type material it gives up an electron and becomes H⁺, which compensates acceptors. Hydrogen therefore opposes whatever doping is present. Hydrogen in the n-type channel must lower its electron density and move the threshold voltage to more positive values.

The first sentence describes many hosts correctly. The difficulty is the step from "n-type" to "H⁻". The charge state depends on where the Fermi level lies relative to hydrogen's own transition level, and the word "n-type" only places the Fermi level near the conduction edge. Is the conduction edge above or below the transition level? The argument does not ask, and its conclusion depends on the answer.

This comment concerns isolated interstitial hydrogen in equilibrium with the carriers. Hydrogen that saturates a particular broken bond can remove that bond's level from the gap. That is a separate process, and it does not fix the charge of the remaining hydrogen.

**Transition levels**

Measure electron energies from vacuum. Let $E_q$ be the energy of hydrogen in charge state $q=+1,0,-1$ when exchanged electrons are counted at zero energy. With the electron reservoir at $E_F$, the formation energy is $E_q+qE_F$, up to a hydrogen chemical potential common to all three states. Equating these energies in pairs gives

$$\varepsilon(+/0)=E_0-E_+,\qquad \varepsilon(0/-)=E_--E_0,$$

$$\varepsilon(+/-)=\tfrac12(E_--E_+).$$

The third level is the mean of the first two. Their separation is the effective repulsion

$$U=\varepsilon(0/-)-\varepsilon(+/0)=E_++E_--2E_0,$$

so that $\varepsilon(+/0)=\varepsilon(+/-)-U/2$.

A cycle through the free atom shows what the host must supply. Let $I$ and $A$ be the atom's ionization energy and electron affinity, and $S_q$ the energy released when the species of charge $q$ is inserted. Relative to a free neutral atom,

$$E_+=I-S_+,\qquad E_0=-S_0,\qquad E_-=-A-S_-.$$

Substitution gives

$$\varepsilon(+/-)=-\frac{I+A}{2}+\frac{S_+-S_-}{2},$$

$$U=I-A-(S_++S_--2S_0).$$

In the aug-cc-pVQZ Gaussian basis, with full configuration interaction for the two-electron anion, $I=13.604$ eV and $A=0.740$ eV. The motion of the nucleus is left out. The basis is not fully converged: near the basis limit $I=13.606$ eV and $A=0.755$ eV, which changes the derived numbers below by 0.01 to 0.02 eV. The free atom thus has $\varepsilon(+/-)=-7.17$ eV and $U=+12.86$ eV. Negative $U$ in a solid must come from the host, through $S_++S_--2S_0>I-A$.

The "universal" level of hydrogen is the approximate regularity that $\varepsilon(+/-)$ lies near $-4.5$ eV in many hosts, with a scatter of some tenths of an eV. I take it as an input. By the cycle it requires $S_+-S_-=5.34$ eV, and a host that changes this difference by 0.4 eV moves the level by 0.2 eV. I also take $U=-1.0$ eV, a round model value.

**Which charge state is stable?**

Compare H⁺ with each rival:

$$(E_++E_F)-(E_--E_F)=2[E_F-\varepsilon(+/-)],$$

$$(E_++E_F)-E_0=E_F-\varepsilon(+/0).$$

H⁺ is stable when both differences are negative. Both increase with $E_F$, so within the gap the hardest case for H⁺ is $E_F=E_c$, the conduction edge. H⁺ is therefore stable throughout the gap, edge included, if and only if $E_c$ lies below both levels.

For $U<0$, $\varepsilon(+/0)$ lies above $\varepsilon(+/-)$ by $|U|/2$. The lower level decides, and the condition is

$$E_c<\varepsilon(+/-).$$

When it holds, no Fermi level in the gap makes H⁻ the stable state. Each hydrogen releases an electron, which enters the conduction band or fills an acceptor. Hydrogen is a donor.

For $U>0$ the order is reversed and the condition becomes $E_c<\varepsilon(+/0)$. If $\varepsilon(+/0)<E_c<\varepsilon(+/-)$, neutral hydrogen is stable for Fermi levels near the edge. The sign of $U$ is thus part of the claim.

An electron released into the band can still be held weakly by the proton's Coulomb field. This orbit belongs to H⁺ plus a band electron and is distinct from the compact H⁰ above. For band mass $m^*=0.3\,m_e$ and relative permittivity 10, scaling the hydrogen atom gives a binding energy $13.6\times0.3/10^2=0.041$ eV and a radius $0.0529\times10/0.3=1.76$ nm. The rough Mott criterion $n^{1/3}a=0.25$ gives about $3\times10^{18}$ cm⁻³. Above this density the orbits overlap enough that freeze-out is not expected.

**What hydrogen does to the Fermi level**

At temperature $T$, the statistical weights relative to H⁺ are

$$w_0=2e^{[E_F-\varepsilon(+/0)]/kT},\qquad w_-=e^{2[E_F-\varepsilon(+/-)]/kT}.$$

The factor 2 counts the spin states of H⁰. The mean charge is $\langle q\rangle=(1-w_-)/(1+w_0+w_-)$. Define $x=[E_F-\varepsilon(+/-)]/kT$ and multiply numerator and denominator by $e^{-x}$. Since $w_0e^{-x}=2e^{U/2kT}$,

$$\langle q\rangle=-\frac{\sinh x}{\cosh x+e^{U/2kT}}.$$

This is positive below $\varepsilon(+/-)$ and negative above it, for either sign of $U$. At 300 K, $kT=0.02585$ eV, so with $U=-1.0$ eV the exponential is about $4\times10^{-9}$ and $\langle q\rangle\simeq-\tanh x$.

Let $n$ and $p$ be the electron and hole densities, $N_D$ and $N_A$ the densities of ionized background donors and acceptors, and $N_H$ that of hydrogen. Neutrality requires

$$n-p=N_D-N_A+N_H\langle q\rangle.$$

Let $E_i$ be the Fermi level before hydrogen arrives, and define

$$G(E)=(n-p)(E)-(N_D-N_A)-N_H\langle q\rangle(E).$$

The new Fermi level is the zero of $G$. This function rises with $E$, because $n-p$ rises and $\langle q\rangle$ falls. Suppose $E_i<\varepsilon(+/-)$. At $E_i$ the first two terms cancel, leaving $G=-N_H\langle q\rangle<0$. At $\varepsilon(+/-)$ the hydrogen term vanishes, leaving $G=(n-p)(\varepsilon)-(n-p)(E_i)>0$. The zero lies between the two. If $E_i>\varepsilon(+/-)$, both signs reverse.

Hydrogen therefore pulls the Fermi level toward $\varepsilon(+/-)$, whatever the doping type. This is the rule the submitted argument needs. It reduces to "hydrogen opposes the doping" when $\varepsilon(+/-)$ lies inside the gap and the initial Fermi level is above it in n-type material or below it in p-type material. Weakly n-type material can start below the level, and hydrogen then adds electrons. When $\varepsilon(+/-)$ lies above $E_c$ and the material starts nondegenerate, the pull is upward and hydrogen adds electrons. The derivation assumes a fixed background and no bound complexes between hydrogen and dopants.

**The same hydrogen in two oxides**

Take round parameters in the rough regime of SnO₂ for the channel: $E_c=-4.9$ eV and gap 3.6 eV. For the gate dielectric, in the rough regime of HfO₂, take $E_c=-2.5$ eV and gap 5.8 eV. Each is first treated as neutral bulk material with $N_D=10^{17}$ cm⁻³, $N_A=0$, $N_H=10^{19}$ cm⁻³ and $T=300$ K. The band mass is held at $0.3\,m_e$ in both, and holes are negligible, so the edge position makes the difference.

The effective density of states is

$$N_c=2\left(\frac{m^*kT}{2\pi\hbar^2}\right)^{3/2}=4.12\times10^{18}\ \text{cm}^{-3}.$$

Without hydrogen, the channel has $E_F-E_c=kT\ln(N_D/N_c)=-0.096$ eV. This is 0.496 eV below $\varepsilon(+/-)$, so hydrogen must add electrons. With hydrogen, numerical solution of neutrality with Fermi–Dirac filling gives

$$n=1.01\times10^{19}\ \text{cm}^{-3},\qquad E_F-E_c=+0.045\ \text{eV}.$$

Each hydrogen has supplied one electron. The Fermi level has entered the band but remains 0.355 eV below $\varepsilon(+/-)$.

In the gate dielectric, $\varepsilon(+/-)$ lies 2.0 eV below the conduction edge. Once the electrons are gone, neutrality reads $0=N_D-N_H\tanh x$, so

$$E_F-\varepsilon(+/-)=kT\,\mathrm{artanh}\frac{N_D}{N_H}=0.26\ \text{meV}.$$

This form needs $N_H>N_D$. With less hydrogen, about $N_D-N_H$ electrons would remain. Here $N_c e^{-2.0\,\text{eV}/kT}$ is about $10^{-15}$ cm⁻³, which means no electrons in any real sample. The hydrogen divides into $4.95\times10^{18}$ cm⁻³ of H⁺ and $5.05\times10^{18}$ cm⁻³ of H⁻. The excess of H⁻ balances the donors. Loss of conduction does not mean loss of charged centres.

Moving the edge through the level, with gap, mass and both densities held fixed, gives the electrons gained per hydrogen:

| $E_c-\varepsilon(+/-)$ (eV) | electrons per H |
|---:|---:|
| −0.4 | +1.00 |
| −0.2 | +1.00 |
| 0.0 | +0.25 |
| +0.2 | −0.0098 |
| +0.4 | −0.0100 |

At zero offset the initial Fermi level is still 0.096 eV below $\varepsilon(+/-)$, so hydrogen adds electrons until the pull weakens. At +0.2 eV it starts above the level and electrons are lost. The loss cannot exceed $N_D/N_H=0.01$ per hydrogen, because the background holds no more.

Hydrogen still compensates acceptors in the donor host. If the channel background is instead $5\times10^{18}$ cm⁻³ of acceptors and no donors, the same hydrogen first fills them, leaving $n=5\times10^{18}$ cm⁻³. "Donor" and "compensates acceptors" describe the same H⁺.

**Where donor action ends**

The Fermi level can be driven into the band, but hydrogen cannot drive it past $\varepsilon(+/-)$. Let $\Delta=\varepsilon(+/-)-E_c=0.4$ eV. In a parabolic band at zero temperature the filled sphere has $k_F^2=2m^*\Delta/\hbar^2$ and holds $k_F^3/3\pi^2$ electrons. The leading thermal term of the Sommerfeld expansion gives

$$n_{\max}=\frac{1}{3\pi^2}\left(\frac{2m^*\Delta}{\hbar^2}\right)^{3/2}\left[1+\frac{\pi^2}{8}\left(\frac{kT}{\Delta}\right)^2\right],$$

or $1.9\times10^{20}$ cm⁻³. In the full neutrality solution, $N_H=10^{20}$ cm⁻³ still gives $n=1.0\times10^{20}$ cm⁻³, but $N_H=10^{21}$ cm⁻³ gives only $1.86\times10^{20}$ cm⁻³. The added hydrogen is now divided between H⁺ and H⁻.

A channel already doped to $5\times10^{20}$ cm⁻³ by other donors lies beyond this limit. Adding $10^{19}$ cm⁻³ of hydrogen lowers its density to $4.9\times10^{20}$ cm⁻³. The submitted argument is right about the electron density in this degenerate case, even though $E_c<\varepsilon(+/-)$. Its threshold claim still does not follow. Fully depleting a 5 nm channel at this density would require about 23 MV/cm in a gate dielectric of relative permittivity 20. Breakdown would come first, so such a channel has no usable threshold.

These densities assume a rigid parabolic band. If instead $\hbar^2k^2/2m^*=\Delta(1+\Delta/E_g)$, with $E_g$ the gap, the limit rises by $(1+0.4/3.6)^{3/2}=1.17$.

**The threshold voltage**

Let the gate dielectric have thickness $t_{ox}=10$ nm and relative permittivity 20, and the channel $t_{ch}=5$ nm and 10. Write $\epsilon_{ox}$ and $\epsilon_{ch}$ for the absolute permittivities. Measure $y$ into the channel from the dielectric, and let the back surface carry no field. At threshold the channel is depleted to its back surface, where the last electrons sit. Depletion lowers the Fermi level relative to $E_c$, so the channel hydrogen stays H⁺.

The added charge changes the displacement by $D(y)$, with $dD/dy=eN_H$ and $D(t_{ch})=0$. Hence

$$D(y)=-e\int_y^{t_{ch}}N_H(y')\,dy'.$$

The potential obeys $d\phi/dy=-D/\epsilon_{ch}$. Integrating across the channel and exchanging the order of integration gives a rise $(e/\epsilon_{ch})\int_0^{t_{ch}}yN_H\,dy$. Across the dielectric $D$ is constant, and the rise is $(et_{ox}/\epsilon_{ox})\int_0^{t_{ch}}N_H\,dy$. To hold the back potential at its former value, the gate must be lowered by the sum:

$$\Delta V=-e\int_0^{t_{ch}}N_H(y)\left[\frac{t_{ox}}{\epsilon_{ox}}+\frac{y}{\epsilon_{ch}}\right]dy.$$

For uniform hydrogen the sheet density is $N_Ht_{ch}=5\times10^{12}$ cm⁻². Then $eN_Ht_{ch}/\epsilon_0=0.905$ V/nm, and

$$\Delta V=-0.905\left(\frac{10}{20}+\frac{5}{2\times10}\right)\text{V}=-0.68\ \text{V}.$$

The predicted shift is negative, opposite to the submitted claim. If threshold is defined by a fixed small electron sheet density, a correction appears. The hydrogen charge squeezes the last electrons against the back surface, and the smaller width must be offset by a higher potential there. With classical Boltzmann statistics, numerical integration of the two density profiles gives +0.03 V, hence about −0.65 V. Quantum confinement between hard walls raises the correction to about +0.05 V, hence about −0.62 V.

The position of the hydrogen matters more. At fixed back potential, the same sheet density all at the front of the channel gives −0.45 V; all at the back, −0.90 V. At fixed small electron density the front value is unchanged, but charge at the back squeezes the last electrons strongly, and with hard-wall confinement its shift is about −0.72 V. At threshold the field pushes H⁺ toward the gate, so motion under that bias would reduce the size of the shift.

For an attempt rate $\nu=10^{13}$ s⁻¹, hop length $a=0.3$ nm and peak channel field $F=0.91$ MV/cm, one expected hop in time $t=1$ s corresponds to a barrier

$$E_b=kT\ln(\nu t)+\tfrac12eFa=0.79\ \text{eV}.$$

Hydrogen that is to stay put during a one-second sweep needs a barrier clearly above this. Each further 0.06 eV slows hopping tenfold at 300 K. Interstitial H⁺ in an oxide like SnO₂ may well not meet this condition: with a barrier of 0.6 eV it would diffuse across the 5 nm film in about 0.2 s. If it equilibrates within the channel and cannot enter the dielectric, it piles up at the front, and the shift at fixed back potential is about −0.55 V instead of −0.68 V. The sign is unchanged.

**Model and real stacks**

The layer thicknesses are plausible for thin-film transistors, while the hydrogen density is a chosen value. The quantity most exposed to error is the distance between the edge and the level. In the 5 nm film, hard-wall confinement raises the lowest state by 0.05 eV. Filling the resulting subbands puts the Fermi level 0.084 eV above the bulk edge, leaving 0.32 eV below $\varepsilon(+/-)$. Unscreened exchange in the bulk electron gas would lower the bottom of the band by about 0.05 eV at 300 K (0.06 eV for zero-temperature filling). These effects do not reverse the result, but the scatter of the "universal" level is comparable with the remaining margin. A calculation or measurement for the actual host is needed before the sign is relied upon.

Three other checks do not change the picture for these numbers. At 400 K, with band edges held fixed, the bulk channel has $E_F-E_c=0.035$ eV and its hydrogen is still H⁺. The dielectric field at threshold is 0.46 MV/cm, below a rough breakdown scale of several MV/cm. A WKB estimate with gate work function 4.6 eV and tunnelling mass $0.2\,m_e$ gives a direct transmission near $10^{-27}$; leakage through defects is not included.

The assumption most clearly broken in a stack is that the gate dielectric is neutral bulk material. In a 10 nm layer, exchange with the gate and channel can set the hydrogen charge. If all $10^{19}$ cm⁻³ there were H⁺, the same electrostatics would add $-eN_Ht_{ox}^2/(2\epsilon_{ox})=-0.45$ V. This is a size for full charging and not a prediction, since the charge state would respond to the potential it creates.

**Revision requested**

The claim that hydrogen opposes the existing doping should be replaced by the statement that it pulls the Fermi level toward $\varepsilon(+/-)$. The change in electron density should then be derived from the channel's initial Fermi level, and the sign of the threshold shift from the charge that hydrogen takes at threshold, with its charge and position in each layer stated separately.
